\section*{Band edge and effective mass of an s-orbital conduction band in a random network}

\subsection*{Question}

I am trying to understand the conduction band of amorphous In--Ga--Zn oxide with the simplest model I can think of: one s orbital per metal site, $z$ bonds per site, and the same hopping $-|V|$ along every bond, whatever its direction. The sites form a random network, so I cannot just write down a crystal band structure. Where is the bottom of the band? Does the randomness of the bond angles shift it? And can anything definite be said about the effective mass? If I take $m^*=$ 0.3 $m$ as given, with $m$ the free-electron mass, what does that tell me about $|V|$?

\subsection*{Answer}

In this model the bottom of the band lies at $-z|V|$ for any set of bond angles. The effective mass obeys
\begin{equation}
m^*\ \ge\ \frac{3\hbar^2}{z|V|d^2},
\label{eq:result}
\end{equation}
where $d$ is the bond length. Equality holds if and only if the bond vectors at each site sum to zero. Here is the derivation.

\subsubsection*{Premises and conventions}

\begin{enumerate}
\item Each metal site carries one s orbital. The orbitals are orthonormal and share one on-site energy, which is the zero of energy. Oxygen orbitals do not appear explicitly; the hopping connects metal sites directly.
\item Each site has $z$ bonds of length $d$, and each bond has the matrix element $-|V|$, independent of its direction.
\item The network fills a cell of $N$ sites, which is repeated periodically. $N$ is finite but as large as you like, and inside the cell the positions are arbitrary as long as premise 2 holds. The network is connected: a chain of bonds leads from any site of the cell to any other, where a site and its periodic images count as the same site.
\end{enumerate}

The repetition gives a precise meaning to a wavevector $\mathbf k$. The amplitude on site $i$, at position $\mathbf r_i$, is written $e^{i\mathbf k\cdot\mathbf r_i}c_i$, with $c_i$ the same in every cell. For a bond $b$ from site $i$ to site $j$ (or an image of $j$), let $\mathbf d_b$ be the vector from $i$ to $j$. The Hamiltonian then acts on the $N$ numbers $c_i$ as
\begin{equation}
\bigl(H(\mathbf k)c\bigr)_i=-|V|\sum_{b\in i}e^{i\mathbf k\cdot\mathbf d_b}\,c_{j(b)} ,
\label{eq:H}
\end{equation}
where $b\in i$ runs over the $z$ bonds at $i$, with $\mathbf d_b$ pointing away from $i$. A sum written $\sum_b$ counts each of the $Nz/2$ bonds of the cell once, with either orientation.

Let $E_0(\mathbf k)$ be the lowest eigenvalue of $H(\mathbf k)$. The inverse mass tensor $M^{-1}$ and the mass $m^*$ are defined by
\begin{equation}
E_0(\mathbf k)=E_0(0)+\frac{\hbar^2}{2}\,\mathbf k\cdot M^{-1}\mathbf k+O(k^4),
\qquad
\frac1{m^*}=\frac13\,\mathrm{Tr}\,M^{-1}.
\label{eq:mass}
\end{equation}
If the network is isotropic, $m^*$ is the mass in every direction. If the trace vanishes, $m^*$ is infinite and \eqref{eq:result} holds trivially. Step 1 shows why the expansion exists.

\subsubsection*{Step 1: the band edge}

For one bond, multiply out the square:
\begin{equation}
\bigl|e^{i\mathbf k\cdot\mathbf d_b}c_j-c_i\bigr|^2
=|c_i|^2+|c_j|^2-\bigl(c_i^*e^{i\mathbf k\cdot\mathbf d_b}c_j+\text{c.c.}\bigr).
\end{equation}
Multiply by $|V|$ and sum over the bonds. Each site belongs to $z$ bonds, so the first two terms give $z|V|\sum_i|c_i|^2$. The bracket gives $\langle c|H(\mathbf k)|c\rangle$. For normalised $c$,
\begin{equation}
\langle c|H(\mathbf k)|c\rangle=-z|V|+|V|\sum_b\bigl|e^{i\mathbf k\cdot\mathbf d_b}c_j-c_i\bigr|^2\ \ge\ -z|V| .
\label{eq:squares}
\end{equation}
No state at any $\mathbf k$ lies below $-z|V|$. At $\mathbf k=0$ the bound is reached when $c_i=c_j$ across every bond. Because the network is connected, this means that all $c_i$ are equal. The uniform state
\begin{equation}
u_i=\frac1{\sqrt N}
\end{equation}
is therefore the ground state, it is nondegenerate, and $E_0(0)=-z|V|$. The bond angles have dropped out.

This also justifies \eqref{eq:mass}. $H(\mathbf k)$ is a finite Hermitian matrix, analytic in $\mathbf k$, and its lowest eigenvalue at $\mathbf k=0$ is nondegenerate, so $E_0(\mathbf k)$ is analytic near $\mathbf k=0$. Since $H(-\mathbf k)=H(\mathbf k)^*$ has the same real eigenvalues as $H(\mathbf k)$, $E_0$ is even and odd powers are absent.

\subsubsection*{Step 2: the plane wave as a trial state}

Keep $c=u$ at nonzero $\mathbf k$. The amplitudes are then $e^{i\mathbf k\cdot\mathbf r_i}/\sqrt N$, a plane wave sampled at the sites. $E_0(\mathbf k)$ is the lowest energy at this $\mathbf k$, so the variational principle applies directly, and no orthogonality to the state at $\mathbf k=0$ has to be imposed. With $|e^{i\theta}-1|^2=2(1-\cos\theta)\le\theta^2$, equation \eqref{eq:squares} gives
\begin{equation}
E_0(\mathbf k)\le -z|V|+\frac{|V|}{N}\sum_b(\mathbf k\cdot\mathbf d_b)^2 .
\end{equation}
Insert \eqref{eq:mass}, cancel $-z|V|$, divide by $k^2$ and let $k\to0$ at fixed direction. The quadratic terms must obey
\begin{equation}
\frac{\hbar^2}{2}\,\mathbf k\cdot M^{-1}\mathbf k\ \le\ \frac{|V|}{N}\sum_b(\mathbf k\cdot\mathbf d_b)^2 .
\label{eq:direction}
\end{equation}
Now put $\mathbf k$ along three perpendicular axes in turn, with the same length, and add the three inequalities. The squared components of each $\mathbf d_b$ add up to $d^2$, and there are $Nz/2$ bonds:
\begin{equation}
\frac{\hbar^2}{2}\,\mathrm{Tr}\,M^{-1}\le\frac{|V|}{N}\,\frac{Nz}{2}\,d^2=\frac{z|V|d^2}{2}.
\end{equation}
With $\mathrm{Tr}\,M^{-1}=3/m^*$ this is \eqref{eq:result}. The cell size $N$ has cancelled, and isotropy was not needed.

\subsubsection*{Step 3: when equality holds}

To find what the trial state misses, expand \eqref{eq:H} in powers of $\mathbf k$ as $H=H_0+H_1+H_2+\dots$ and use second-order perturbation theory. Define the sum of the bond vectors at a site,
\begin{equation}
\mathbf s_i=\sum_{b\in i}\mathbf d_b .
\end{equation}
The first-order term acting on the uniform state gives
\begin{equation}
(H_1u)_i=-\frac{i|V|}{\sqrt N}\,\mathbf k\cdot\mathbf s_i .
\label{eq:H1}
\end{equation}
Its overlap with $u$ is proportional to $\sum_i\mathbf k\cdot\mathbf s_i$. This is zero, because each bond enters twice with opposite vectors. The second-order term has the expectation value
\begin{equation}
\langle u|H_2|u\rangle=\frac{|V|}{2N}\sum_i\sum_{b\in i}(\mathbf k\cdot\mathbf d_b)^2=\frac{|V|}{N}\sum_b(\mathbf k\cdot\mathbf d_b)^2,
\end{equation}
which is the right-hand side of \eqref{eq:direction}. Hence
\begin{equation}
\frac{\hbar^2}{2}\,\mathbf k\cdot M^{-1}\mathbf k=\frac{|V|}{N}\sum_b(\mathbf k\cdot\mathbf d_b)^2-\sum_{n\ne0}\frac{|\langle n|H_1|u\rangle|^2}{E_n-E_0},
\label{eq:second}
\end{equation}
where $|n\rangle$ and $E_n$ are the eigenstates and eigenvalues of $H_0$. All denominators are positive, since the ground state is nondegenerate. The last sum vanishes if and only if $H_1u$ has no component on any excited state. It has none on $u$ either, so the condition is $H_1u=0$, that is, $\mathbf k\cdot\mathbf s_i=0$ at every site. Equality in \eqref{eq:result} requires this along all three axes:
\begin{equation}
\mathbf s_i=0\quad\text{for every site } i .
\end{equation}

\subsubsection*{Step 4: the resistor network}

The correction in \eqref{eq:second} has a circuit interpretation. Replace each bond by a unit conductance and give site $i$ the dimensionless potential $\mathbf k\cdot\mathbf r_i+\varphi_i$, with $\varphi_i$ the same in every cell. The dissipated power per cell is
\begin{equation}
P(\varphi)=\sum_b(\mathbf k\cdot\mathbf d_b+\varphi_j-\varphi_i)^2 .
\end{equation}
Write $\sigma_i=\mathbf k\cdot\mathbf s_i$ and $(L\varphi)_i=\sum_{b\in i}(\varphi_i-\varphi_{j(b)})$. Expanding the square gives
\begin{equation}
P(\varphi)=\sum_b(\mathbf k\cdot\mathbf d_b)^2-2\,\sigma^{T}\varphi+\varphi^{T}L\varphi .
\end{equation}
The minimum lies at $L\varphi=\sigma$, which is Kirchhoff's current law: the currents $\mathbf k\cdot\mathbf d_b+\varphi_j-\varphi_i$ leaving each site sum to zero. A solution exists because $\sum_i\sigma_i=0$ and $L$ annihilates just the constant vectors. With $L^{+}$ the inverse of $L$ on vectors of zero sum,
\begin{equation}
P_{\min}=\sum_b(\mathbf k\cdot\mathbf d_b)^2-\sigma^{T}L^{+}\sigma .
\end{equation}
From \eqref{eq:H}, $H_0+z|V|=|V|L$, so the excitation energies $E_n-E_0$ are the nonzero eigenvalues of $|V|L$. With \eqref{eq:H1}, the perturbation sum in \eqref{eq:second} equals $(|V|/N)\,\sigma^{T}L^{+}\sigma$. Therefore
\begin{equation}
\frac{\hbar^2}{2}\,\mathbf k\cdot M^{-1}\mathbf k=\frac{|V|}{N}\,P_{\min}.
\label{eq:power}
\end{equation}
The inverse mass is thus proportional to the power dissipated in the network under a uniform average field. The plane wave corresponds to $\varphi=0$, a potential linear in position. It satisfies Kirchhoff's law for every field direction precisely when all $\mathbf s_i$ vanish. Otherwise the potentials relax, the power drops and the mass rises above the bound.

\subsubsection*{Step 5: a check on a solvable network}

Take a simple cubic lattice with spacing $d$ and axes 1, 2, 3, and remove every second bond along axis 3 so that each site keeps one such bond. Sites whose three integer coordinates have an even sum (A) keep the upward bond; the others (B) keep the downward one. The network is connected and has $z=5$, with $\mathbf s=\pm d\,\mathbf e_3$, so equality must fail.

Each bond joins an A site to a B site, so $H(\mathbf k)$ is a $2\times2$ matrix with zero diagonal, and
\begin{equation}
E_0(\mathbf k)=-|V|\,\bigl|2\cos k_1d+2\cos k_2d+e^{ik_3d}\bigr| .
\end{equation}
Along axis 1, and likewise along axis 2, $E_0=-5|V|+|V|k_1^2d^2+\dots$ Along axis 3,
\begin{equation}
E_0=-|V|\sqrt{17+8\cos k_3d}=-5|V|+\tfrac25|V|k_3^2d^2+\dots
\end{equation}
The circuit gives the same coefficient. With $\delta=\varphi_B-\varphi_A$, Kirchhoff's law at A reads $4\delta+(k_3d+\delta)=0$, so $\delta=-k_3d/5$. The cell has $N=2$ and five bonds, and $P_{\min}=4\delta^2+(k_3d+\delta)^2=\tfrac45k_3^2d^2$. Equation \eqref{eq:power} then gives $\tfrac25|V|k_3^2d^2$, whereas the plane wave gives $\tfrac12|V|k_3^2d^2$.

Adding the three directions, $\mathrm{Tr}\,M^{-1}=\tfrac{24}{5}|V|d^2/\hbar^2$, so
\begin{equation}
m^*=\frac{5\hbar^2}{8|V|d^2}=\frac{25}{24}\cdot\frac{3\hbar^2}{5|V|d^2},
\end{equation}
which lies above the bound, as it must.

\subsubsection*{Numerical illustration: a model of amorphous In--Ga--Zn oxide}

Solve \eqref{eq:result} for the hopping strength:
\begin{equation}
z|V|\ \ge\ \frac{3\hbar^2}{m^*d^2}.
\end{equation}
The left side is the depth of the band edge below the on-site energy, and the right side does not contain $z$. Take your given mass, $m^*=$ 0.3 $m$, and an assumed distance between bonded metal sites of $d=$ 0.33 nm. The band edge then lies at least 7.00 eV below the on-site energy. With an assumed coordination of $z=$ 10, each bond needs
\begin{equation}
|V|\ \ge\ \frac{3\hbar^2}{z\,m^*d^2},
\end{equation}
which is 0.700 eV. Within this model, a weaker hopping cannot produce the given mass for any arrangement of bond angles. If the bond vectors do not sum to zero at every site, the hopping must be stronger than this minimum.